# Metal vacancy energies and the jellium surface correction to LDA and PBE: a numerical check

```python
"""
Result under test: the exchange-correlation (xc) error of a vacancy in a metal
is, for a large void, an area times the xc error of a planar jellium surface.
A correction for LDA or PBE is area * (sigma_reference - sigma_functional).

Rydberg atomic units: hbar^2/2m = 1, e^2 = 2, lengths in bohr (a0).
rs: density parameter; kf: Fermi wave number; n0: bulk density;
sigma: xc surface energy per area; Z: electrons missing from the void;
R = rs Z^(1/3): void radius. libxc energies (hartree) are doubled.
AM05 is the reference level; TPSS is a second reference. Neither is exact.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import solve_banded
from scipy.special import j1, spherical_jn, spherical_yn
from pyscf.dft import libxc

RY_EV = physical_constants['Rydberg constant times hc in eV'][0]
CODES = {'LDA': 'LDA_X,LDA_C_PW_MOD', 'PBE': 'GGA_X_PBE,GGA_C_PBE',
         'AM05': 'GGA_X_AM05,GGA_C_AM05', 'TPSS': 'MGGA_X_TPSS,MGGA_C_TPSS'}
LDA_X, LDA_C = 'LDA_X,', ',LDA_C_PW_MOD'
PBE_X, PBE_C = 'GGA_X_PBE,', ',GGA_C_PBE'


def bulk(rs):
    kf = (9 * np.pi / 4) ** (1 / 3) / rs
    return kf, kf ** 3 / (3 * np.pi ** 2)


def energy_density(code, n, grad, tau):
    """xc energy per volume in Ry/a0^3; tau is in hartree units."""
    keep = n > 1e-8
    rho = np.zeros((6, int(keep.sum())))
    rho[0] = n[keep]
    rho[1] = np.maximum(np.abs(grad[keep]), 1e-6)
    rho[5] = tau[keep]
    rows = {'LDA': rho[0], 'GGA': rho[:4], 'MGGA': rho}[libxc.xc_type(code)]
    out = np.zeros(len(n))
    out[keep] = 2 * rho[0] * libxc.eval_xc(code, rows, deriv=1)[0]
    return out


def bulk_energy_per_electron(code, rs):
    kf, n0 = bulk(rs)
    tau = np.array([0.3 * kf ** 2 * n0])
    return energy_density(code, np.array([n0]), np.zeros(1), tau)[0] / n0


def lda_potential(n, c_scale=1.0):
    n = np.maximum(n, 1e-14)
    vx = libxc.eval_xc(LDA_X, n, deriv=1)[1][0]
    vc = libxc.eval_xc(LDA_C, n, deriv=1)[1][0]
    return 2 * (vx + c_scale * vc)


def solve_slab(rs, cells, c_scale=1.0):
    """Self-consistent jellium slab; 48 cells are one Fermi wavelength."""
    kf, n0 = bulk(rs)
    h = 2 * np.pi / kf / 48
    margin = int(np.ceil(12 / h))
    size = 2 * margin + cells + 1
    z = h * np.arange(1, size)
    background = np.zeros(size - 1)
    background[margin:margin + cells] = n0
    q = np.pi * np.arange(1, 91) / (size * h)
    norm = np.sqrt(2 / (size * h))
    sines = norm * np.sin(np.outer(z, q))
    slopes = norm * q * np.cos(np.outer(z, q))
    coulomb = -4 * np.pi * h * np.abs(z[:, None] - z[None, :])
    edge = np.abs(z - size * h / 2) - cells * h / 2
    n = n0 / (1 + np.exp(edge / 0.7))
    v = coulomb @ (n - background) + lda_potential(n, c_scale)
    electrons = n0 * cells * h
    for _ in range(100):
        e, c = np.linalg.eigh(np.diag(q ** 2) + h * sines.T @ (v[:, None] * sines))
        phi = sines @ c
        for occ in range(1, len(e)):
            mu = (2 * np.pi * electrons + e[:occ].sum()) / occ
            if mu <= e[occ]:
                break
        k2 = mu - e[:occ]
        g = k2 / (2 * np.pi)
        n = phi[:, :occ] ** 2 @ g
        residual = coulomb @ (n - background) + lda_potential(n, c_scale) - v
        error = np.abs(residual).max()
        if error < 1e-7:
            break
        # The static density response of the subbands gives the next potential.
        chi = np.zeros((size - 1, size - 1))
        for l in range(occ):
            pair = phi[:, [l]] * phi
            weight = np.full(len(e), -1 / (2 * np.pi))
            weight[occ:] = 2 * g[l] / (e[l] - e[occ:])
            chi += (pair * weight) @ pair.T
        level = (phi[:, :occ] ** 2).sum(axis=1) / (2 * np.pi)
        chi = h * chi + np.outer(level, level) / level.sum()
        v = v + np.linalg.solve(np.eye(size - 1) - coulomb @ chi, residual)
    assert error < 1e-7, ('slab not converged', rs, error)
    dphi = slopes @ c[:, :occ]
    grad = 2 * (phi[:, :occ] * dphi) @ g
    tau = 0.5 * (dphi ** 2 @ g + phi[:, :occ] ** 2 @ (k2 ** 2 / (4 * np.pi)))
    ex = h * energy_density(LDA_X, n, grad, tau).sum()
    ec = h * energy_density(LDA_C, n, grad, tau).sum()
    kinetic = g @ e[:occ] + (k2 ** 2).sum() / (4 * np.pi) - h * v @ n
    charge = n - background
    total = kinetic + 0.5 * h * charge @ coulomb @ charge + ex + c_scale * ec
    return dict(rs=rs, h=h, length=cells * h, n=n, grad=grad, tau=tau,
                phi=phi[:, :occ], k=np.sqrt(k2), total=total, ec=ec)


def surface_energy(slab, code):
    n0 = bulk(slab['rs'])[1]
    area_energy = slab['h'] * energy_density(code, slab['n'], slab['grad'],
                                             slab['tau']).sum()
    uniform = n0 * slab['length'] * bulk_energy_per_electron(code, slab['rs'])
    return (area_energy - uniform) / 2


def exact_exchange(slab):
    """Exchange energy per area from the squared one-particle density matrix."""
    phi, k, h = slab['phi'], slab['k'], slab['h']
    count = len(phi)
    t = (np.arange(3000) + 0.5) / 3000
    rad, weight = 150 * t ** 2, 300 * t / 3000
    a = k * j1(np.outer(rad, k)) / (np.pi * rad[:, None])
    pairs = (a[:, :, None] * a[:, None, :]).reshape(len(rad), -1)
    pairs *= (2 * np.pi * rad * weight)[:, None]
    sep = h * np.arange(count)
    kernel = (1 / np.sqrt(sep[:, None] ** 2 + rad ** 2)) @ pairs
    prod = (phi[:, :, None] * phi[:, None, :]).reshape(count, -1)
    total = 0.0
    for s in range(count):
        overlap = (prod[:count - s] * prod[s:]).sum(axis=0)
        total += (1 if s == 0 else 2) * h ** 2 * overlap @ kernel[s]
    # Leading grid error from the kink of the integrand at equal heights.
    total -= np.pi * h ** 3 / 3 * (slab['n'] ** 2).sum()
    return -total / 2


def solve_void(rs, missing):
    """Self-consistent spherical void in infinite jellium, scattering states."""
    kf, n0 = bulk(rs)
    radius = rs * missing ** (1 / 3)
    inside = int(round(radius / 0.06 - 0.5))
    dr = radius / (inside + 0.5)
    count = int((radius + 14) / dr)
    r = dr * np.arange(1, count + 1)
    background = np.where(r > radius, n0, 0.0)
    l = np.arange(int(kf * (radius + 4)) + 7)
    x, w = np.polynomial.legendre.leggauss(40)
    k, w = kf * (x + 1) / 2, kf * w / 2
    start = np.ceil(np.sqrt(l * (l + 1) / 1.2)).astype(int) + 1
    ends = (count - 1, count - 1 - int(0.8 / dr))
    bessel = []
    for i in ends:
        kr = (k * r[i])[:, None]
        bessel.append((kr * spherical_jn(l[None, :], kr),
                       kr * spherical_yn(l[None, :], kr)))
    (ja, ya), (jb, yb) = bessel
    det = ja * yb - jb * ya
    centrifugal = (l * (l + 1))[None, None, :] / r[:, None, None] ** 2

    def squared_waves(v):
        f = 1 - dr ** 2 / 12 * (centrifugal + v[:, None, None]
                                - k[None, :, None] ** 2)
        f = np.maximum(f, 0.5)
        u = np.zeros((count, len(k), len(l)))
        for i in range(count):
            seed = ((i + 1) / start) ** (l + 1.0) if i <= start.max() else None
            if i < 2:
                u[i] = seed
                continue
            u[i] = ((12 - 10 * f[i - 1]) * u[i - 1] - f[i - 2] * u[i - 2]) / f[i]
            if seed is not None:
                u[i] = np.where(i <= start, seed, u[i])
        ua, ub = u[ends[0]], u[ends[1]]
        amp2 = ((ua * yb - ub * ya) / det) ** 2 + ((ja * ub - jb * ua) / det) ** 2
        return u ** 2 / amp2

    free = squared_waves(np.zeros(count))
    shape = 1 / (1 + np.exp((r - radius) / 0.7))
    v_es = 0.5 * shape
    v_bulk = lda_potential(np.array([n0]))[0]
    v_xc = lda_potential(n0 * (1 - shape)) - v_bulk
    for _ in range(150):
        change = squared_waves(v_es + v_xc) - free
        delta = (change @ (2 * l + 1.0)) @ w / (np.pi * r) ** 2
        n = np.maximum(n0 + delta, 1e-9)
        screen = 1.3 * 4 / np.pi * (3 * np.pi ** 2 * n) ** (1 / 3)
        band = np.full((3, count), -1 / dr ** 2)
        band[1] = 2 / dr ** 2 + screen
        source = r * (8 * np.pi * (n - background) + screen * v_es)
        new_es = solve_banded((1, 1), band, source) / r
        new_xc = lda_potential(n) - v_bulk
        error = max(np.abs(new_es - v_es).max(), np.abs(new_xc - v_xc).max())
        v_es = new_es
        v_xc = 0.5 * (v_xc + new_xc)
        if error < 1e-5:
            break
    assert error < 1e-5, ('void not converged', missing, error)
    displaced = -np.cumsum(4 * np.pi * r ** 2 * (n - n0)) * dr
    window = (r < r[-1] - 2) & (r > r[-1] - 2 - np.pi / kf)
    return dict(rs=rs, R=radius, r=r, dr=dr, n=n, grad=np.gradient(n, r),
                displaced=displaced[window].mean(), centre=n[0] / n0)


def void_difference(void, code, base):
    """Energy of one functional minus another, uniform-gas part removed."""
    r, n, zero = void['r'], void['n'], np.zeros(len(void['r']))
    density = 0.0
    for name, sign in ((code, 1), (base, -1)):
        density = density + sign * (
            energy_density(name, n, void['grad'], zero)
            - n * bulk_energy_per_electron(name, void['rs']))
    return (4 * np.pi * r ** 2 * density).sum() * void['dr']


# Planar surfaces: two thicknesses a quarter Fermi wavelength apart.
slabs = {rs: [solve_slab(rs, cells) for cells in (144, 156)] for rs in (2, 3, 4)}
sigma = {}
print('xc surface energies, micro-Ry/a0^2 (mean of two slabs)')
for rs, pair in slabs.items():
    sigma[rs] = {name: np.mean([surface_energy(s, code) for s in pair])
                 for name, code in CODES.items()}
    print(f'rs={rs} a0: ' + ', '.join(f'{a} {1e6*b:.1f}'
                                      for a, b in sigma[rs].items()))
    assert sigma[rs]['PBE'] < sigma[rs]['LDA'] < sigma[rs]['AM05']
    assert sigma[rs]['PBE'] < sigma[rs]['TPSS']

rs = 2
kf, n0 = bulk(rs)
thin, thick = slabs[rs]
print(f'Fermi wave number {kf:.4f} 1/a0, bulk density {n0:.5f} 1/a0^3')
print(f'slab thicknesses {thin["length"]:.2f} and {thick["length"]:.2f} a0')
for name in ('LDA', 'PBE'):
    gaps = [surface_energy(s, CODES['AM05']) - surface_energy(s, CODES[name])
            for s in (thin, thick)]
    print(f'AM05-{name} in thin, thick slab: {1e6*gaps[0]:.1f}, '
          f'{1e6*gaps[1]:.1f} micro-Ry/a0^2')

# Exact exchange: the growth with thickness must be close to that of the
# uniform gas; quantum-size oscillations keep the two from being equal.
ex = [exact_exchange(s) for s in (thin, thick)]
uniform_ex = -3 * kf / (2 * np.pi)
growth = (ex[1] - ex[0]) / (n0 * (thick['length'] - thin['length']))
assert abs(growth / uniform_ex - 1) < 0.02, (growth, uniform_ex)
sx = np.mean([(e - n0 * s['length'] * uniform_ex) / 2
              for e, s in zip(ex, (thin, thick))])
part = {name: np.mean([surface_energy(s, code) for s in (thin, thick)])
        for name, code in (('LDA x', LDA_X), ('PBE x', PBE_X),
                           ('LDA c', LDA_C), ('PBE c', PBE_C))}
assert sx < 0.95 * part['LDA x']
print(f'exchange per electron: slab growth {growth:.4f}, '
      f'uniform gas {uniform_ex:.4f} Ry')
print(f'exact-exchange surface energy (finite slabs) {1e6*sx:.1f} micro-Ry/a0^2')
print('parts, micro-Ry/a0^2: ' + ', '.join(f'{a} {1e6*b:.1f}'
                                           for a, b in part.items()))

# A change of functional acts at first order through the old density only.
remainder = []
for lam in (-0.25, -0.5):
    changed = solve_slab(rs, 144, 1 + lam)
    remainder.append(changed['total'] - thin['total'] - lam * thin['ec'])
ratio = remainder[1] / remainder[0]
assert remainder[0] < 0 and remainder[1] < 0 and 3.4 < ratio < 4.6, remainder
print('remainder after first order, correlation cut by 25%, 50%: '
      f'{1e6*remainder[0]:.3f}, {1e6*remainder[1]:.3f} micro-Ry/a0^2')
print(f'ratio of remainders {ratio:.3f} (quadratic law: 4)')

# Voids: the smallest is the vacancy, the larger ones test the area law for
# the PBE-LDA difference. Their centre densities are mostly grid error.
voids = {Z: solve_void(rs, Z) for Z in (3, 64, 216)}
parts = {}
for Z, void in voids.items():
    assert abs(void['displaced'] / Z - 1) < 0.05, (Z, void['displaced'])
    parts[Z] = (void_difference(void, PBE_X, LDA_X),
                void_difference(void, PBE_C, LDA_C))
    print(f'void Z={Z}: R {void["R"]:.3f} a0, displaced charge '
          f'{void["displaced"]:.3f} e, centre density/n0 {void["centre"]:.5f}')
    print(f'  PBE-LDA: exchange {1e3*parts[Z][0]:.3f}, correlation '
          f'{1e3*parts[Z][1]:.3f}, sum {1e3*sum(parts[Z]):.3f} mRy')
for i, label in enumerate(('x', 'c')):
    planar = part['PBE ' + label] - part['LDA ' + label]
    small, large = parts[64][i], parts[216][i]
    assert np.sign(small) == np.sign(large) == np.sign(planar)
    slope = ((np.sqrt(abs(large)) - np.sqrt(abs(small)))
             / (voids[216]['R'] - voids[64]['R']))
    from_voids = np.sign(planar) * slope ** 2 / (4 * np.pi)
    print(f'PBE-LDA {label}: planar {1e6*planar:.1f}, from void growth '
          f'{1e6*from_voids:.1f} micro-Ry/a0^2')
    assert abs(from_voids / planar - 1) < 0.12, (label, from_voids, planar)

# Corrections for the vacancy with three missing valence electrons.
vacancy = voids[3]
geometric = 4 * np.pi * vacancy['R'] ** 2
effective = sum(parts[3]) / (sigma[rs]['PBE'] - sigma[rs]['LDA'])
print(f'vacancy area: geometric {geometric:.2f}, effective {effective:.2f} a0^2')
for name in ('LDA', 'PBE'):
    for reference in ('AM05', 'TPSS'):
        gap = sigma[rs][reference] - sigma[rs][name]
        print(f'{name} correction, {reference} surface: geometric '
              f'{1e3*geometric*gap:.3f}, effective {1e3*effective*gap:.3f} mRy')
    gap = sigma[rs]['AM05'] - sigma[rs][name]
    direct = void_difference(vacancy, CODES['AM05'], CODES[name])
    print(f'  AM05 directly in the void: {1e3*direct:.3f} mRy')
    print(f'  in eV (AM05): geometric {geometric*gap*RY_EV:.4f}, effective '
          f'{effective*gap*RY_EV:.4f}, direct {direct*RY_EV:.4f}')

print('all assertions hold')
```

It prints:

```
xc surface energies, micro-Ry/a0^2 (mean of two slabs)
rs=2 a0: LDA 4307.3, PBE 4191.6, AM05 4383.8, TPSS 4341.7
rs=3 a0: LDA 979.3, PBE 947.3, AM05 1002.8, TPSS 989.3
rs=4 a0: LDA 336.1, PBE 324.2, AM05 346.8, TPSS 341.3
Fermi wave number 0.9596 1/a0, bulk density 0.02984 1/a0^3
slab thicknesses 19.64 and 21.28 a0
AM05-LDA in thin, thick slab: 75.9, 77.1 micro-Ry/a0^2
AM05-PBE in thin, thick slab: 192.8, 191.7 micro-Ry/a0^2
exchange per electron: slab growth -0.4563, uniform gas -0.4582 Ry
exact-exchange surface energy (finite slabs) 3388.2 micro-Ry/a0^2
parts, micro-Ry/a0^2: LDA x 3899.8, PBE x 3128.4, LDA c 407.5, PBE c 1063.2
remainder after first order, correlation cut by 25%, 50%: -0.856, -3.437 micro-Ry/a0^2
ratio of remainders 4.013 (quadratic law: 4)
void Z=3: R 2.884 a0, displaced charge 2.999 e, centre density/n0 0.17496
  PBE-LDA: exchange -29.292, correlation 28.258, sum -1.034 mRy
void Z=64: R 8.000 a0, displaced charge 63.996 e, centre density/n0 0.00465
  PBE-LDA: exchange -488.757, correlation 435.986, sum -52.771 mRy
void Z=216: R 12.000 a0, displaced charge 215.994 e, centre density/n0 0.00399
  PBE-LDA: exchange -1207.866, correlation 1058.192, sum -149.674 mRy
PBE-LDA x: planar -771.4, from void growth -795.4 micro-Ry/a0^2
PBE-LDA c: planar 655.7, from void growth 675.0 micro-Ry/a0^2
vacancy area: geometric 104.56, effective 8.93 a0^2
LDA correction, AM05 surface: geometric 8.002, effective 0.684 mRy
LDA correction, TPSS surface: geometric 3.597, effective 0.307 mRy
  AM05 directly in the void: 11.865 mRy
  in eV (AM05): geometric 0.1089, effective 0.0093, direct 0.1614
PBE correction, AM05 surface: geometric 20.099, effective 1.717 mRy
PBE correction, TPSS surface: geometric 15.694, effective 1.341 mRy
  AM05 directly in the void: 12.898 mRy
  in eV (AM05): geometric 0.2735, effective 0.0234, direct 0.1755
all assertions hold
```
